# How does the filament field in overheated n-InSb respond if I change the crystal, the bath or the losses?

I am modelling electron overheating in n-InSb on a lattice at $T_L=$ 4 K. The electron temperature $T$ obeys

$$c\,\frac{\partial T}{\partial t}=\nabla\cdot(\kappa\nabla T)+\sigma(T)E^2-P(T),\qquad c>0 .$$

With $T_0=$ 4 K as a fixed reference temperature, my model functions are

$$\sigma=\sigma_0\left(\frac{T}{T_0}\right)^{3/2},\quad \kappa=\kappa_0\left(\frac{T}{T_0}\right)^{5/2},\quad P=A(T-T_L)+B\,e^{-\theta/T}.$$

All three forms are assumed, and so are these parameters:

- $\sigma_0=$ 1 A/(V cm)
- $\kappa_0=$ 10⁻⁷ W/(cm K)
- $A=$ 1 W/(cm³ K), for acoustic loss
- $B=$ 4000 W/cm³, for optical-phonon loss

For $\theta=hc\tilde\nu/k_B$ I use the InSb LO wavenumber $\tilde\nu=$ 190 cm⁻¹ (room temperature, listed by arXiv:1704.04770), which gives $\theta=$ 273 K. I consider $T$ from $T_L$ to 80 K.

Under current control the model splits into a cold and a hot region. Can I predict what happens to this splitting, and to the field at which it settles, if I

1. halve the crystal width,
2. raise the current, or double $\kappa$,
3. double all losses,
4. warm the bath to 5 K,
5. strengthen the optical loss alone by a tenth,
6. make $\kappa$ independent of $T$?

---

## Answer

Yes. One stability criterion tells whether the uniform state breaks up, and one integral gives the sign and size of each shift of the flat-wall field.

Let the current flow along $z$ and let everything depend on the transverse coordinates alone. A curl-free field then has the same $E_z=E$ at every point of the cross-section. Take $E>0$, write $j=\sigma E$, and let primes on $\sigma$ and $P$ denote $d/dT$.

### Tool 1: which uniform states break up

Add a small ripple $\propto\cos(kx)\,e^{\gamma t}$ with zero mean over the cross-section. It leaves the total current unchanged to first order, so $E$ stays fixed, and

$$c\gamma=\sigma'E^2-P'-\kappa k^2 .$$

Along the uniform steady states $\sigma E^2=P$. Differentiating this with respect to $T$ gives

$$\sigma'E^2-P'=-2j\,\frac{dE}{dT}.$$

Also $j^2=\sigma P$, and both factors rise with $T$, so $dj/dT>0$. Hence ripples of small $k$ grow exactly where $dE/dj<0$.

In your model $E(T)$ rises to 1.241 V/cm, falls to 1.122 V/cm and rises again. Between these two fields there are three uniform states, $T_1<T_2<T_3$, and the middle one is unstable if the crystal is wide enough to admit ripples of sufficiently small $k$.

### Tool 2: where a flat wall stands still

For a static flat wall, multiply $(\kappa T_x)_x+\sigma E^2-P=0$ by $\kappa T_x$ and integrate across the wall. The heat flux vanishes on both sides, so

$$\int_{T_1}^{T_3}\kappa\,(\sigma E_{co}^2-P)\,dT=0,\qquad E_{co}^2=\frac{\int_{T_1}^{T_3}\kappa P\,dT}{\int_{T_1}^{T_3}\kappa\sigma\,dT}.$$

The integrand is negative between $T_1$ and $T_2$ and positive between $T_2$ and $T_3$. The two areas must be equal.

The integral grows with $E$. It is negative at the lower edge of the three-state window, where the positive area has shrunk to nothing, and positive at the upper edge. So there is one $E_{co}$ in between.

The integrand vanishes at $T_1$ and $T_3$, so shifts of these limits do not matter to first order. A small change $\delta P$ therefore gives

$$\delta(E_{co}^2)=\frac{\int_{T_1}^{T_3}\kappa\,\delta P\,dT}{\int_{T_1}^{T_3}\kappa\sigma\,dT}.$$

For your starting values, $E_{co}=$ 1.134 V/cm, with $T_1=$ 6.94 K and $T_3=$ 41.4 K.

### Tool 3: a round filament

For a hot cylinder, the radial equation has the extra term $\kappa T_r/r$. The same multiplication and integration give

$$\int_{T_1}^{T_3}\kappa(\sigma E^2-P)\,dT=\int_0^\infty\frac{(\kappa T_r)^2}{r}\,dr .$$

Let the radius $R$ be large compared with the wall width. Then the axis is at $T_3$, $r$ can be replaced by $R$ on the right, and the flat-wall profile can be used there. Expanding the left side about $E_{co}$ gives, to leading order in $1/R$,

$$E-E_{co}=\frac{\Gamma}{2E_{co}R\int_{T_1}^{T_3}\kappa\sigma\,dT},\qquad \Gamma=\int_{T_1}^{T_3}\kappa\,q\,dT,$$

$$q(T)=\left[2\int_{T_1}^{T}\kappa\,(P-\sigma E_{co}^2)\,dT'\right]^{1/2}.$$

Here $q=\kappa|T_x|$ is the heat flux in the flat wall. The excess field is positive because the curved wall loses additional heat outward.

## The six changes

### 1. Half the crystal width

**Reasoning.** Let $W$ be the longer transverse side and let the other side be at most $W/2$, with no heat flow through the side faces. The longest ripple that fits has $k=\pi/W$. Halving $W$ makes its conduction term four times as large, which favours the uniform state.

**Calculation.** The threshold width is

$$W_c=\pi\sqrt{\frac{\kappa}{\sigma'E^2-P'}} .$$

For the uniform state at $T=$ 20 K, $W_c=$ 0.167 mm. A crystal with $W=$ 0.3 mm lets the ripple grow. At half that width both sides are shorter than $W_c$ and every ripple decays, although $dE/dj$ is still negative.

### 2. More current, or twice the heat conduction

**Reasoning.** With a flat wall far from the side faces, extra current is carried by moving the wall and enlarging the hot part. The field stays at $E_{co}$. In a round filament the radius grows, so the field *falls* towards $E_{co}$.

Doubling $\kappa$ everywhere multiplies both areas by 2 and leaves $E_{co}$ alone. It does strengthen the outward heat loss of a curved wall.

**Calculation.** The two regions carry 2.59 and 37.7 A/cm² at $E_{co}$. As long as the wall stays far from the side faces, the mean current density lies between these values and fixes the wall position.

As a measure of wall width take $w=(T_3-T_1)\,\kappa(T_2)/q(T_2)$, which is 0.337 mm. For a filament of $R=$ 3 mm,

$$E-E_{co}=\ \text{0.680 mV/cm}.$$

At twice the radius this becomes 0.340 mV/cm.

Under $\kappa\to2\kappa$, $\Gamma$ grows by $2^{3/2}$ and $\int\kappa\sigma\,dT$ by 2. At the original radius the excess therefore rises by $\sqrt2$, to 0.961 mV/cm. The widths $w$ and $W_c$ also grow by $\sqrt2$.

### 3. All losses doubled

**Reasoning.** Every temperature now needs twice the Joule heat. If $E^2$ doubles as well, the balance returns at the same $T_1$, $T_2$ and $T_3$. So $E_{co}$ rises by $\sqrt2$.

It is tempting to expect the excess field of the round filament to rise too. But the wall becomes steeper, while a given field increment also supplies more heat at the higher field.

**Calculation.** The new value is $E_{co}=$ 1.604 V/cm. The flux $q$, and with it $\Gamma$, grows by $\sqrt2$, and so does $E_{co}$ in the denominator. The excess at fixed $R$ stays at 0.680 mV/cm.

### 4. A warmer bath

**Reasoning.** Raising $T_L$ lowers the acoustic loss at each electron temperature, so less Joule heat is needed and $E_{co}$ falls. The upper edge of the window, where the cold uniform branch ends, falls as well. It should fall more: that edge depends on cold electrons with small $\sigma$, while $E_{co}$ averages over the hot ones too.

**Calculation.** Here $\delta P=-A\,\delta T_L$, so

$$\delta E_{co}=-\frac{A\,\delta T_L}{2E_{co}}\,\frac{\int_{T_1}^{T_3}\kappa\,dT}{\int_{T_1}^{T_3}\kappa\sigma\,dT}.$$

For the step to 5 K this predicts a fall of 18.9 mV/cm. Solving the equal-areas condition again gives a fall of 19.6 mV/cm, or 1.7 %.

At the upper edge the optical loss is less than a ten-thousandth of the acoustic loss and can be dropped. The maximum of $(T-T_L)/T^{3/2}$ lies at $T=3T_L$, so the edge field varies as $T_L^{-1/4}$. It falls by 5.4 %, more than twice the relative fall of $E_{co}$.

### 5. Stronger optical loss alone

**Reasoning.** The added loss must be paid for by Joule heat, so $E_{co}$ rises. The factor $e^{-\theta/T}$ puts this extra cost on the hot side.

**Calculation.** With $\delta P=\tfrac{1}{10}B\,e^{-\theta/T}$ the first-order formula gives a rise of 3.33 mV/cm. The full solution gives 3.13 mV/cm.

### 6. Heat conduction independent of temperature

**Reasoning.** Change 2 showed that the overall size of $\kappa$ drops out of $E_{co}$. Its *shape* does not. Your $\kappa\propto T^{5/2}$ gives the positive, hot area more weight. Making $\kappa$ flat removes that advantage. At the old $E_{co}$ the negative area then wins, and the field must rise to restore equality.

The sign holds for any positive factor $g(T)$ that decreases with $T$ and multiplies $\kappa$. At the old $E_{co}$ the balance integral of $\kappa(\sigma E_{co}^2-P)$ is zero, so $g(T_2)$ times it can be subtracted:

$$\int_{T_1}^{T_3} g\,\kappa(\sigma E_{co}^2-P)\,dT=\int_{T_1}^{T_3}[g-g(T_2)]\,\kappa(\sigma E_{co}^2-P)\,dT<0,$$

because the two factors have opposite signs on each side of $T_2$.

**Calculation.** With constant $\kappa$ the condition becomes $E_{co}^2=\int P\,dT/\int\sigma\,dT$ between the new $T_1$ and $T_3$. It gives a rise of 15.3 mV/cm.

## Summary for the flat wall

| Change | $E_{co}$ in V/cm | Direction |
|---|---:|---|
| starting model | 1.134 | – |
| more current, or $\kappa$ doubled | 1.134 | unchanged |
| all losses doubled | 1.604 | up |
| bath at 5 K | 1.114 | down |
| optical loss up by a tenth | 1.137 | up |
| $\kappa$ independent of $T$ | 1.149 | up |

These sizes belong to your model with its assumed parameters. For another change that leaves three uniform states at the old field, ask which of the two areas is larger there after the change. If it is the negative one, $E_{co}$ rises; if it is the positive one, $E_{co}$ falls.